# Counting crystal-field parameters for $d^n$ and $f^n$

## Premises and conventions

I take an open shell $l^n$ with $l=2$ or $3$. The crystal field is a sum of identical one-electron operators, $H_{CF}=\sum_{i=1}^{n} w(i)$, restricted to the shell. I assume that $w$

1. does not act on spin,
2. is Hermitian and invariant under time reversal,
3. commutes with every operation of the site group $G$.

By a parameter I mean one real coefficient in the most general $w$ that obeys these premises. A multiple of the identity in $w$ shifts all states of $l^n$ equally, so I leave it out of the count.

I use Condon–Shortley phases and $C^{(k)}_q=\sqrt{4\pi/(2k+1)}\,Y_{kq}$. The character of a rotation by $\varphi$ in $D^{(k)}$ is

$$\chi_k(\varphi)=\sum_{q=-k}^{k}e^{iq\varphi}=\frac{\sin\left[(2k+1)\varphi/2\right]}{\sin(\varphi/2)} .$$

## Step 1: which ranks act

In the basis of real orbitals, premises 1 and 2 make $w$ a real symmetric matrix of dimension $2l+1$. A rotation $R$ sends it to $D^{(l)}(R)\,w\,D^{(l)}(R)^T$. These matrices therefore carry the symmetric square of $D^{(l)}$, whose character is

$$s_l(\varphi)=\tfrac12\left[\chi_l(\varphi)^2+\chi_l(2\varphi)\right].$$

I decompose the two terms separately. The Clebsch–Gordan series gives

$$\chi_l(\varphi)^2=\sum_{k=0}^{2l}\chi_k(\varphi).$$

For the second term I use $\chi_k-\chi_{k-1}=2\cos k\varphi$ and pair neighbouring ranks:

$$\sum_{k=0}^{2l}(-1)^k\chi_k(\varphi)=1+\sum_{j=1}^{l}\left[\chi_{2j}-\chi_{2j-1}\right]=1+\sum_{j=1}^{l}2\cos 2j\varphi=\chi_l(2\varphi).$$

Half the sum of the two series keeps the even ranks and cancels the odd ones:

$$s_l(\varphi)=\chi_0+\chi_2+\chi_4+\dots+\chi_{2l}.$$

At $\varphi=0$ this reads $(l+1)(2l+1)=\sum_{k\ \mathrm{even}}(2k+1)$, the number of independent entries of a real symmetric matrix. The rank $k=0$ is the common shift. What remains is $D^{(2)}+D^{(4)}$ for $d$ and $D^{(2)}+D^{(4)}+D^{(6)}$ for $f$.

Each of these representations occurs once, so the operators $C^{(k)}_q$ span it if they do not vanish within the shell. I check one matrix element per rank,

$$\langle l0|C^{(k)}_0|l0\rangle=\frac{2l+1}{2}\int_{-1}^{1}P_l(x)^2P_k(x)\,dx .$$

For $l=2$ and $k=2,4$ it equals 0.286 and 0.286. For $l=3$ and $k=2,4,6$ it equals 0.267, 0.182 and 0.233. None vanishes, so the general operator is

$$w=\sum_{k=2,4,\dots,2l}\ \sum_{q=-k}^{k}B_{kq}C^{(k)}_q,\qquad B_{k,-q}=(-1)^qB_{kq}^{*}.$$

The condition on $B_{k,-q}$ makes $w$ Hermitian, because $C^{(k)\dagger}_q=(-1)^qC^{(k)}_{-q}$.

## Step 2: inversion drops out

Every orbital of the shell has parity $(-1)^l$. A matrix element of $w$ contains two orbitals, so inversion multiplies it by $(-1)^{2l}=1$. An improper operation $g=iR$ thus acts on $w$ just as the rotation $R$ does.

Inversion commutes with all rotations, so the map $g\mapsto R$ is a homomorphism. I call its image $\hat G$. Invariance under $G$ is the same condition as invariance under $\hat G$.

- $O_h$, $T_h$, $D_{4h}$, $D_{3d}$, $D_{2h}$ and $C_{2h}$ contain inversion and give $O$, $T$, $D_4$, $D_3$, $D_2$ and $C_2$.
- In $D_{3h}$ the mirror plane is $\sigma_h=iC_2(z)$. Its image $C_2(z)$ extends $C_3$ to $C_6$, so $\hat G=D_6$.
- In $S_4$ the generator is $\sigma_hC_4=iC_2C_4=iC_4^{3}$, so $\hat G=C_4$.

## Step 3: counting the invariants

The average of the representation matrices over $\hat G$ projects onto the invariants. The trace of a projector is the dimension of its image, hence

$$N_k=\frac{1}{|\hat G|}\sum_{R\in\hat G}\chi_k(\varphi_R),\qquad N=\sum_{k=2,4,\dots,2l}N_k .$$

For integer $k$ the representation $D^{(k)}$ is real in the basis of real harmonics. $N_k$ therefore counts real parameters.

**Cyclic groups.** A rotation by $2\pi/n$ about $z$ multiplies $C^{(k)}_q$ by a phase $e^{\mp2\pi iq/n}$. The invariants have $q=0,\pm n,\pm2n,\dots$, so

$$N_k(C_n)=1+2\lfloor k/n\rfloor .$$

**Dihedral groups.** I put one twofold axis along $y$. It maps $(\theta,\phi)$ to $(\pi-\theta,\pi-\phi)$. Write $C^{(k)}_q=\Theta_{kq}(\theta)e^{iq\phi}$, with $\Theta_{kq}(\pi-\theta)=(-1)^{k+q}\Theta_{kq}(\theta)$ and $\Theta_{k,-q}=(-1)^q\Theta_{kq}$. Then

$$C^{(k)}_q\ \to\ (-1)^{k+q}\,C^{(k)}_{-q}.$$

For even $k$, the component $q=0$ survives, and each pair $\pm q$ leaves the single combination $C^{(k)}_{-q}+(-1)^qC^{(k)}_q$. Therefore

$$N_k(D_n)=1+\lfloor k/n\rfloor\qquad(k\ \text{even},\ n\ge2).$$

**Cubic groups.** $T$ has the identity, 8 threefold and 3 twofold rotations. $O$ has the identity, 8 threefold, 9 twofold and 6 fourfold rotations. For even $k$, $\chi_k(\pi)=1$, which gives

$$N_k(T)=\frac{2k+1+3+8\chi_k(2\pi/3)}{12},$$

$$N_k(O)=\frac{2k+1+9+8\chi_k(2\pi/3)+6\chi_k(\pi/2)}{24}.$$

## Step 4: rotations of the axes

Now I ask how many parameters matter for the energies. I add two premises: the free-ion Hamiltonian is invariant under joint rotations of orbit and spin, and no external field marks a direction. Then $H$ and $UHU^{-1}$ have the same spectrum, where $U$ is such a joint rotation. A rotation that maps $\hat G$ onto itself by conjugation turns one allowed set of $B_{kq}$ into another allowed set.

- **$C_1$.** Every rotation is allowed. The rank-2 part is a traceless symmetric tensor. Going to its principal axes removes three off-diagonal components. If its principal values differ, no continuous freedom remains.
- **$C_n$ with $n\ge2$.** Rotations about $z$ by $\alpha$ multiply $B_{kq}$ by a phase linear in $q\alpha$. If some $B_{kn}\ne0$, I can make it real and positive, which removes one parameter.
- **$D_n$, $T$, $O$.** Take a continuous family of allowed rotations that starts at the identity. Conjugation moves each element of $\hat G$ continuously within a finite set, so it leaves the element fixed. Every rotation axis of $\hat G$ then stays in place along the family. Two different axes cannot both stay in place under a continuous family other than the identity. Nothing is removed.

The columns $d^n$ and $f^n$ give $N$. The last column is the $f^n$ count after removal of the free angles, for nonzero $B_{kn}$ or distinct principal values as stated above.

| $G$ | $\hat G$ | $N_2$ | $N_4$ | $N_6$ | $d^n$ | $f^n$ | free angles | $f^n$, axes fixed |
|---|---|---|---|---|---|---|---|---|
| $O_h$ | $O$ | 0 | 1 | 1 | 1 | 2 | 0 | 2 |
| $T_h$ | $T$ | 0 | 1 | 2 | 1 | 3 | 0 | 3 |
| $D_{3h}$ | $D_6$ | 1 | 1 | 2 | 2 | 4 | 0 | 4 |
| $D_{4h}$ | $D_4$ | 1 | 2 | 2 | 3 | 5 | 0 | 5 |
| $D_{3d}$ | $D_3$ | 1 | 2 | 3 | 3 | 6 | 0 | 6 |
| $S_4$ | $C_4$ | 1 | 3 | 3 | 4 | 7 | 1 | 6 |
| $D_{2h}$ | $D_2$ | 2 | 3 | 4 | 5 | 9 | 0 | 9 |
| $C_{2h}$ | $C_2$ | 3 | 5 | 7 | 8 | 15 | 1 | 14 |
| $C_1$ | $C_1$ | 5 | 9 | 13 | 14 | 27 | 3 | 24 |

I can check a row without splitting by rank, since $N=-1+|\hat G|^{-1}\sum_R s_l(\varphi_R)$. For $D_3$ and $l=3$ the characters are $s_3(0)=$ 28, $s_3(2\pi/3)=$ 1 and $s_3(\pi)=$ 4. With 1, 2 and 3 elements in these classes, $N=$ 6, as in the table.

## Numerical illustration: Dy³⁺ on a $D_{3d}$ site

I treat a model gate-oxide film of composition Dy₂Ti₂O₇, with the Dy³⁺ site group given as $D_{3d}$. The ion has the configuration $4f^9$. With $z$ along the threefold axis and a twofold axis along $y$, Step 3 gives

$$\begin{aligned}w={}&B_{20}C^{(2)}_0+B_{40}C^{(4)}_0+B_{43}\left(C^{(4)}_{-3}-C^{(4)}_3\right)\\&+B_{60}C^{(6)}_0+B_{63}\left(C^{(6)}_{-3}-C^{(6)}_3\right)+B_{66}\left(C^{(6)}_{-6}+C^{(6)}_6\right).\end{aligned}$$

Here I write $B_{43}$ and $B_{63}$ for the real coefficients of the bracketed combinations. The assumed values are:

| $B_{20}$ | $B_{40}$ | $B_{43}$ | $B_{60}$ | $B_{63}$ | $B_{66}$ |
|---|---|---|---|---|---|
| 50 meV | 150 meV | 100 meV | 100 meV | −80 meV | 100 meV |

**Projection onto the ground multiplet.** I take the Hund's-rule multiplet $L=5$, $S=5/2$, $J=15/2$ and drop matrix elements to other multiplets. Its state $M=J$ is one determinant: seven spin-up electrons fill all orbitals, and two spin-down electrons occupy $m=3$ and $m=2$. The filled half shell contributes the trace of $C^{(k)}_0$, which is zero for $k>0$. What remains is

$$a_k=\langle JJ|\sum_iC^{(k)}_0(i)|JJ\rangle=\sum_{m=2,3}\frac72\,\frac{(3-m)!}{(3+m)!}\int_{-1}^{1}\left[P_3^m(x)\right]^2P_k(x)\,dx .$$

I find $a_2=$ −0.333, $a_4=$ −0.121 and $a_6=$ 0.0583. None is zero, so all three ranks act in this multiplet.

**Matrix.** By the Wigner–Eckart theorem the operators within $J$ are fixed by $a_k$ and by their rotation behaviour. I start from $T^{(k)}_k\propto J_+^k$ and descend with

$$[J_-,T^{(k)}_q]=\sqrt{(k+q)(k-q+1)}\;T^{(k)}_{q-1}.$$

I scale each rank so that $\langle JJ|T^{(k)}_0|JJ\rangle=a_k$, and use $T^{(k)}_{-q}=(-1)^qT^{(k)\dagger}_q$. Replacing each $C^{(k)}_q$ in $w$ by $T^{(k)}_q$ gives the 16-dimensional matrix $H$.

Let $O_a$ be the six operator combinations in $H$, and $B_a$ their coefficients. Operators with different $k$ or $|q|$ are orthogonal under the trace, so

$$B_a=\frac{\mathrm{tr}(HO_a)}{\mathrm{tr}(O_a^2)} .$$

For $B_{63}$ this returns −80 meV, the value put in. The six parameters stay independent in the multiplet.

**Levels.** Nine electrons make every level at least twofold degenerate by Kramers' theorem. Diagonalising $H$ gives eight doublets, with energies above the lowest one:

| Doublet | Energy (meV) |
|---|---|
| 1 | 0 |
| 2 | 10.7 |
| 3 | 22.6 |
| 4 | 28.2 |
| 5 | 31.4 |
| 6 | 51.2 |
| 7 | 62.0 |
| 8 | 65.6 |

A rotation by $\pi/3$ about $z$ maps $D_3$ onto itself and reverses the signs of $B_{43}$ and $B_{63}$ together. The levels are unchanged by this reversal. It is a discrete choice of axes and removes no parameter.

Eight doublets supply seven spacings, against 6 parameters in $D_{3d}$. In $C_1$ there would be 24 parameters after fixing the axes. The spacings depend continuously on the parameters, and no continuous map from an open set in that many dimensions to seven dimensions is one-to-one. The spacings of this multiplet alone therefore cannot fix a general $C_1$ field.